# Space-charge-limited current between coplanar contacts: the assumption of an empty film

## Statement

A thin semiconductor film lies in the plane $y=0$ and fills the gap $0<x<L$ between two coplanar electrodes. The electrode at $x<0$ injects electrons and is held at potential 0. The electrode at $x>L$ collects them and is held at $V>0$. The half-spaces above and below have permittivities $\varepsilon_1$ and $\varepsilon_2$, with mean $\varepsilon=(\varepsilon_1+\varepsilon_2)/2$. If every mobile electron in the film has been injected, the current $I$ per contact width $W$ is

$$\frac{I_0}{W}=\frac{2}{\pi}\,\frac{\varepsilon\mu V^2}{L^2}. \qquad (1)$$

The assumption examined here is that the film is empty before injection. Let it instead hold, at zero bias, $N_0=n_0d$ electrons per area, where $d$ is its thickness and $n_0$ the density of electrons. They are neutralized by fixed ionized donors. Then

$$\frac{I}{W}=\frac{2}{\pi}\,\frac{\varepsilon\mu V^2}{L^2}+\frac{2q\mu N_0}{L^2}\int_0^L\varphi(x)\,dx, \qquad (2)$$

where $\varphi(x)$ is the potential along the film at the given bias. To first order in $N_0$ this becomes

$$\frac{I}{W}=\frac{2}{\pi}\,\frac{\varepsilon\mu V^2}{L^2}+\beta\,\frac{q\mu N_0V}{L}, \qquad (3)$$

where the pure number $\beta$ is 0.667. The first correction is therefore the ohmic current of the film, multiplied by a weight smaller than one. Relative to (1) it is

$$R=\frac{\pi\beta}{2}\,\frac{qN_0L}{\varepsilon V}. \qquad (4)$$

For the model CdS film on glass specified below, $R$ is 6.32 percent at 100 V.

## Premises and conventions

- $q>0$ is the elementary charge, and $I$ is counted positive. The structure is uniform along the width.
- The film acts as a charged sheet. The lateral field is uniform across its thickness, and the displacement flux running along the film is neglected against the flux leaving through its two faces.
- The electrodes are semi-infinite sheets, and both surrounding media fill their half-spaces.
- The mobility $\mu$ is constant. There are no traps, and diffusion is neglected.
- The injecting contact supplies enough electrons that the field has no inverse-square-root singularity at its edge $x=0$. Such a singularity is allowed at the collecting edge $x=L$.

These premises are kept throughout. The assumption $N_0=0$ alone is dropped.

## Where the assumption enters

The potential $\varphi(x,y)$ can be taken even in $y$. It then satisfies Laplace's equation in both half-spaces and is continuous across the plane. Write, on the upper face of the film,

$$a(x)=\frac{\partial\varphi}{\partial x},\qquad b(x)=\frac{\partial\varphi}{\partial y}.$$

Both outward fluxes are set by the same $b$. With $N(x)$ electrons per area in the film, the net charge per area is $-q(N-N_0)$, and Gauss's law gives

$$2\varepsilon b=q(N-N_0). \qquad (5)$$

All electrons drift, whether injected or present beforehand:

$$\frac{I}{W}=q\mu Na. \qquad (6)$$

Elimination of $N$ gives

$$ab=J-\kappa a,\qquad J=\frac{I}{2\varepsilon\mu W},\qquad \kappa=\frac{qN_0}{2\varepsilon}. \qquad (7)$$

This is the place where the assumption acts. For $N_0=0$ the product of the two gradients is the same at every point of the film. For $N_0>0$ part of the current is carried by electrons whose charge is compensated, and that part produces no normal field.

## Proof of the current relation

### A representation of the squared field

In the upper half-plane put $z=x+iy$. The function

$$f(z)=\frac{\partial\varphi}{\partial x}-i\frac{\partial\varphi}{\partial y}$$

is analytic because $\varphi$ is harmonic. On the electrodes $\partial\varphi/\partial x=0$, so $f$ is imaginary and $f^2$ is real. On the film

$$f^2=a^2-b^2-2iab. \qquad (8)$$

Far away, the potential is that of two half-planes meeting at a point, $\varphi\to V(1-\theta/\pi)$ with $\theta=\arg z$. Hence

$$f\to\frac{iV}{\pi z},\qquad f^2\to-\frac{V^2}{\pi^2z^2}. \qquad (9)$$

These conditions determine $f^2$ from the product $ab$:

$$f^2(z)=-\frac{2}{\pi}\int_0^L a(x)\,b(x)\left[\frac{1}{x-z}+\frac{1}{z-L}\right]dx. \qquad (10)$$

To see this, note that as $z$ approaches the film from above, the imaginary part of the right side is $-2ab$. On the electrodes it is zero. The difference of the two sides is thus real on the whole axis and continues by reflection into the lower half-plane. The premise on the injecting edge excludes a pole at $z=0$. At $z=L$ there can be a simple pole, so the difference is $r/(z-L)$ with a constant $r$. Both sides of (10) fall off as $1/z^2$, which forces $r=0$.

### The moment rule

For large $z$ the bracket in (10) tends to $(L-x)/z^2$. Comparison with (9) gives

$$\int_0^L(L-x)\,a\,b\,dx=\frac{V^2}{2\pi}. \qquad (11)$$

The rule uses electrostatics and the edge conditions, but no law for the current.

A sheet of uniform net charge serves as a check. The function

$$f=\frac{2iV}{\pi L}\left(\sqrt{\frac{z}{z-L}}-1\right)$$

meets all boundary conditions and gives

$$a=\frac{2}{\pi}\,\frac{V}{L}\sqrt{\frac{x}{L-x}},\qquad b=\frac{2}{\pi}\,\frac{V}{L}.$$

The integral of $a$ over the gap is $V$. The left side of (11) becomes

$$\frac{4}{\pi^2}\,\frac{V^2}{L^2}\int_0^L\sqrt{x(L-x)}\,dx=\frac{4}{\pi^2}\,\frac{V^2}{L^2}\cdot\frac{\pi L^2}{8}=\frac{V^2}{2\pi},$$

as required.

### Insertion of the transport law

Insert (7) into (11). Integration by parts, with $\varphi(0)=0$, gives

$$\int_0^L(L-x)\,\frac{d\varphi}{dx}\,dx=\int_0^L\varphi\,dx\equiv Q.$$

Therefore

$$\frac{JL^2}{2}-\kappa Q=\frac{V^2}{2\pi},\qquad\text{so}\qquad J=\frac{V^2}{\pi L^2}+\frac{2\kappa Q}{L^2}. \qquad (12)$$

Multiplication by $2\varepsilon\mu$ gives (2). With $N_0=0$ it reduces to (1).

### Bounds

By (6), $a>0$ wherever current flows, since $N>0$. The potential then rises monotonically from 0 to $V$, and $0\le Q\le VL$. Consequently

$$\frac{I_0}{W}\le\frac{I}{W}\le\frac{I_0}{W}+2\,\frac{q\mu N_0V}{L}. \qquad (13)$$

This bound requires no expansion in $N_0$.

## Proof of the first correction

### The field of the empty film

Let $K=V^2/(\pi L^2)$, the value of $J$ for $N_0=0$. Then $ab=K$, and (10) integrates to

$$f_0^2=-\frac{2}{\pi}\,K\left[\log\frac{z-L}{z}+\frac{L}{z-L}\right]. \qquad (14)$$

Its square root is analytic in the upper half-plane if the bracket has no zero there. Put $w=L/(z-L)$; the bracket is $w-\log(1+w)$. At a zero, let $v=\arg(1+w)$, which lies between $-\pi$ and 0. The imaginary part of $w=\log(1+w)$ gives $|1+w|=v/\sin v>1$, so the real part of $w$, equal to $\ln|1+w|$, is positive. But the real part of $1+w$ is $v\cot v<1$, so the real part of $w$ is negative. The contradiction excludes a zero.

On the film let $u=x/L$. Equations (8) and (14) give

$$a_0^2-\frac{K^2}{a_0^2}=2\rho K,\qquad \rho(u)=\frac1\pi\left[\frac{1}{1-u}+\ln\frac{u}{1-u}\right].$$

The positive solution is

$$a_0=\frac{V}{L}\,g(u),\qquad g(u)=\sqrt{\frac{\rho+\sqrt{1+\rho^2}}{\pi}}. \qquad (15)$$

Numerical integration of $g$ over the gap gives 1.000, so the potential drop over the gap is $V$. This confirms (1) by a route that does not use the moment rule.

At mid-gap $g$ is 0.762. The gradient there is smaller than the mean gradient $V/L$.

### The weight

The integral $Q$ in (12) is multiplied by $\kappa$. The first correction therefore follows by replacing $Q$ with its value $Q_0$ for the empty film, provided $Q\to Q_0$ as $N_0\to0$ at fixed $V$.

This limit follows from the relations above. Relation (12) and the bound on $Q$ give $0\le J-K\le2\kappa V/L$. The integral of $\kappa a$ over the film is $\kappa V$. Both vanish with $\kappa$, so (10) makes $f^2$ tend to $f_0^2$ at each fixed point above the plane. The potential above the plane then tends to that of the empty film. Its values on the film are monotone and lie between 0 and $V$, so by Helly's selection theorem they converge wherever the limit is continuous, and $Q\to Q_0$.

With $Q_0=\beta VL/2$, integration by parts and (15) give

$$\beta=\frac{2}{VL}\int_0^L\varphi_0\,dx=2\int_0^1(1-u)\,g(u)\,du. \qquad (16)$$

Evaluation gives $\beta$ equal to 0.6667. Substitution into (2) gives (3), and division by (1) gives (4).

The inequality $\beta<1$ also follows without evaluation. The derivative of $\rho$ is

$$\frac{d\rho}{du}=\frac1\pi\left[\frac{1}{(1-u)^2}+\frac{1}{u(1-u)}\right]>0,$$

so $g$ increases from the injecting to the collecting contact. The potential is then convex and lies below the straight line $Vx/L$, for which the weight would be 1. The injected charge holds the lateral field down near the injecting contact, and the compensated electrons there drift more slowly than they would in a uniform field.

## Size in an evaporated CdS film on glass

Consider a CdS film of thickness 0.5 µm in a gap of 20 µm. The upper half-space is treated as vacuum. The relative permittivity of the glass is an assumed 5, and the density of electrons before injection is an assumed 10¹⁴ cm⁻³. CdS enters through this assumed density, so the numbers belong to the model film. Its mobility cancels in $R$, and its permittivity does not appear under the premises used.

The mean permittivity is 3.00 $\varepsilon_0$. The density per area $N_0$ is 5.00 × 10⁹ cm⁻². It is convenient to define the voltage

$$V_N=\frac{qN_0L}{\varepsilon},$$

which is 6.03 V here. Equation (4) then reads $R=V_i/V$ with $V_i=\pi\beta V_N/2$, and $V_i$ is 6.32 V.

| Bias (V) | First correction $R$ (percent) | Local exponent $m$ |
|---:|---:|---:|
| 50 | 12.6 | 1.89 |
| 100 | 6.32 | 1.94 |
| 200 | 3.16 | 1.97 |

The last column is the logarithmic slope of the first-order current (3):

$$m=\frac{d\ln I}{d\ln V}=2-\frac{R}{1+R}. \qquad (17)$$

At 100 V, adding the full ohmic current to (1) would give a correction of 9.47 percent instead of 6.32 percent. The bound (13) limits the increase to 18.9 percent at this bias, whatever the higher orders in $N_0$ contribute.

The correction $R$ falls to one tenth at 63.2 V. At fixed material parameters and bias, (4) makes it proportional to the thickness and to the gap length. A thicker film thus brings in a dependence on $d$ that (1) lacks, through the number of electrons already present.

## Consequences for evaluating a current–voltage curve

If a mobility is calculated from (1) although the current follows (3), the result is $\mu(1+R)$. In the model film it is too high by 6.32 percent at 100 V.

The two terms can be separated by writing (3) as

$$\frac{I}{WV}=\frac{\beta q\mu N_0}{L}+\frac{2\varepsilon\mu}{\pi L^2}\,V. \qquad (18)$$

In the range where the first-order result applies, $I/(WV)$ plotted against $V$ is a straight line. Its slope gives $\mu$. The ratio of its extrapolated intercept to its slope is $V_i$, from which

$$N_0=\frac{2\varepsilon V_i}{\pi\beta qL}. \qquad (19)$$

Setting $\beta=1$ in (19) would give 0.667 times the correct density. The intercept of this line is therefore not the ohmic conductance of the film at zero bias: the potential in the space-charge-limited state is convex, and the electrons present before injection contribute with the weight $\beta$.